# Waiting Times for Release from an Exponential Distribution of Trap Depths: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: a carrier caught in a trap of depth E, with depth density
# exp(-E/E0)/E0, and released at rate nu*exp(-E/kT), has the waiting-time density
#   psi(t) = a*nu*(nu*t)**(-1-a) * lower_gamma(1+a, nu*t),   a = kT/E0,
# which decays as t**(-1-a) once nu*t >> 1.
# Symbols: E0 tail energy (eV), nu attempt frequency (1/s), T temperature (K),
# kT thermal energy (eV), a dispersion parameter, t time since capture (s).
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, gammainc, gammaincc, polygamma

kB = const.k / const.e
E0, nu, T = 0.050, 1.0e12, 300.0
kT = kB * T
a = kT / E0
depth = np.linspace(0.0, 4.0, 80001)
tail_pdf = np.exp(-depth / E0) / E0
thermal_rate = nu * np.exp(-depth / kT)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def psi_average(t, pdf=tail_pdf, rate=thermal_rate, grid=depth):
    """Waiting-time density straight from its definition, by quadrature."""
    return simpson(pdf * rate * np.exp(-rate * t), x=grid)


def psi_formula(t, alpha):
    x = nu * t
    return alpha * nu * x**(-1 - alpha) * gamma(1 + alpha) * gammainc(1 + alpha, x)


def survival_formula(t, alpha):
    x = nu * t
    return alpha * x**(-alpha) * gamma(alpha) * gammainc(alpha, x)


def psi_tail(t, alpha):
    return alpha * gamma(1 + alpha) * nu**(-alpha) * t**(-1 - alpha)


def log_slope(t, pdf=tail_pdf, rate=thermal_rate):
    h = 1.1
    return np.log(psi_average(t * h, pdf, rate)
                  / psi_average(t / h, pdf, rate)) / (2 * np.log(h))


# Exact density and survival probability against direct depth averages
for t in (1e-13, 1e-12, 1e-11, 1e-6, 1e-3, 1.0):
    assert close(psi_average(t), psi_formula(t, a), 1e-6)
    direct = simpson(tail_pdf * np.exp(-thermal_rate * t), x=depth)
    assert close(direct, survival_formula(t, a), 1e-6)

# Random depths and random release times; five standard errors allowed
rng = np.random.default_rng(7)
samples = 1_000_000
random_depth = rng.exponential(E0, samples)
waits = rng.exponential(1.0, samples) * np.exp(random_depth / kT) / nu
for t in (1e-12, 1e-11, 1e-10, 1e-8):
    p = survival_formula(t, a)
    assert abs(np.mean(waits > t) - p) < 5 * np.sqrt(p * (1 - p) / samples)

# Long-time exponent at several temperatures, the last one with a > 1
T_hot = 1.5 * E0 / kB
T_use = 273.15 + 85.0
slopes = {}
for temp in (250.0, T, T_use, T_hot):
    slopes[temp] = log_slope(1e-3, rate=nu * np.exp(-depth / (kB * temp)))
    assert abs(slopes[temp] + 1 + kB * temp / E0) < 1e-6

# Error of the pure power law and its bound (valid for a <= 1)
for x in (5.0, 10.0, 20.0):
    error = 1 - psi_average(x / nu) / psi_tail(x / nu, a)
    bound = x**a * (1 + 1 / x) * np.exp(-x) / gamma(1 + a)
    assert 0 < error < bound
    assert abs(error - gammaincc(1 + a, x)) < 1e-8
    if x == 10.0:
        error10, bound10 = error, bound

# Depths from which carriers are released at one millisecond
t_ms = 1e-3
released = tail_pdf * thermal_rate * np.exp(-thermal_rate * t_ms)
peak_depth = kT * np.log(nu * t_ms / (1 + a))
assert abs(depth[np.argmax(released)] - peak_depth) < 1e-4
norm = simpson(released, x=depth)
mean_depth = simpson(released * depth, x=depth) / norm
spread = np.sqrt(simpson(released * (depth - mean_depth)**2, x=depth) / norm)
assert close(spread, kT * np.sqrt(polygamma(1, 1 + a)), 1e-6)

# Mean wait: finite for a > 1, growing with the observation time for a < 1
hot_mean = simpson(tail_pdf * np.exp(depth / (kB * T_hot)) / nu, x=depth)
assert close(hot_mean, 1.5 / (0.5 * nu), 1e-6)
partial = {}
for t in (1e-3, 1.0):
    partial[t] = simpson(tail_pdf * gammainc(2, thermal_rate * t)
                         / thermal_rate, x=depth)
    growth = a * gamma(1 + a) / (1 - a) * (nu * t)**(1 - a) / nu
    assert close(partial[t], growth, 1e-3)

# Greatest trap depth
E_max = 1.0
u_min = np.exp(-E_max / kT)
grid_cut = np.linspace(0.0, E_max, 40001)
pdf_cut = np.exp(-grid_cut / E0) / E0
pdf_cut /= simpson(pdf_cut, x=grid_cut)
rate_cut = nu * np.exp(-grid_cut / kT)
cut_ratio = {}
for t in (1e-3, 3600.0, 1e5):
    x = nu * t
    value = psi_average(t, pdf_cut, rate_cut, grid_cut)
    closed = (a * nu * x**(-1 - a) * gamma(1 + a)
              * (gammainc(1 + a, x) - gammainc(1 + a, x * u_min))
              / (1 - u_min**a))
    assert close(value, closed, 1e-6)
    cut_ratio[t] = value / psi_formula(t, a)
cut_mean = simpson(pdf_cut / rate_cut, x=grid_cut)
assert close(cut_mean, a / (1 - a) * (u_min**(a - 1) - 1)
             / (nu * (1 - u_min**a)), 1e-6)

# A Gaussian depth density has no fixed exponent
sigma = 0.15
gauss = np.exp(-depth**2 / (2 * sigma**2)) * np.sqrt(2 / np.pi) / sigma
gauss_early, gauss_late = log_slope(1e-9, gauss), log_slope(1e-3, gauss)
assert abs(gauss_early - gauss_late) > 0.2
assert abs(log_slope(1e-9) - log_slope(1e-3)) < 1e-6

# Traps shallower than kT left out of the distribution
grid_deep = np.linspace(kT, 4.0, 80001)
pdf_deep = np.exp(-(grid_deep - kT) / E0) / E0
deep_factor = psi_average(t_ms, pdf_deep, nu * np.exp(-grid_deep / kT),
                          grid_deep) / psi_average(t_ms)
assert close(deep_factor, np.exp(a), 1e-6)

# Field lowering of the barrier; fields in V/nm (0.01 V/nm = 0.1 MV/cm)
eps_r, radius = 4.0, 0.5
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9
lowering = {}
for field in (0.01, 0.1):
    top = minimize_scalar(lambda r: coulomb / r + field * r,
                          bounds=(0.1, 100.0), method="bounded")
    lowering[field] = top.fun
    assert close(top.fun, 2 * np.sqrt(coulomb * field), 1e-6)


def lowered_factor(shift):
    rate = nu * np.exp(-np.maximum(depth - shift, 0.0) / kT)
    assert abs(log_slope(t_ms, rate=rate) + 1 + a) < 1e-6
    return psi_average(t_ms, rate=rate) / psi_average(t_ms)


neutral_factor = lowered_factor(radius * 0.01)
coulomb_factor = lowered_factor(lowering[0.01])
assert close(neutral_factor, np.exp(-radius * 0.01 / E0), 1e-6)
assert close(coulomb_factor, np.exp(-lowering[0.01] / E0), 1e-6)

# Heating part of the way, then tunnelling through a triangular barrier
mass = 0.5 * const.m_e
assisted = {}
for field in (0.01, 0.1):
    F = field * 1e9

    def loss(w):
        width = w / F
        action = quad(lambda s: np.sqrt(2 * mass * const.e * w * (1 - s)),
                      0, 1)[0] * 2 * width / const.hbar
        return action - w / kT

    best = minimize_scalar(loss, bounds=(1e-7, 1.0), method="bounded",
                           options={"xatol": 1e-9})
    assisted[field] = -best.fun
    closed = (const.hbar * const.e * F)**2 / (24 * mass * (const.k * T)**3)
    assert close(assisted[field], closed, 1e-4)
    assert best.x < peak_depth

# Tunnelling over a fixed distance, against thermal release
distance = 5e-9


def tunnel_exponent(E):
    return 2 * distance * np.sqrt(2 * mass * const.e * E) / const.hbar


cross = brentq(lambda E: E / kT - tunnel_exponent(E), 0.01, 4.0)
assert close(cross, 8 * mass * const.e * (distance * kT / const.hbar)**2, 1e-8)
cross_time = np.exp(cross / kT) / nu
tunnel_ratio = np.exp(peak_depth / kT - tunnel_exponent(peak_depth))

# Cross-section, and with it nu, rising tenfold per 0.5 eV of depth
E_rise = 0.5 / np.log(10)
b = 1 / E0 - 1 / E_rise
rise_slope = log_slope(t_ms, b * np.exp(-b * depth),
                       thermal_rate * np.exp(depth / E_rise))
rise_alpha = b / (1 / kT - 1 / E_rise)
assert abs(rise_slope + 1 + rise_alpha) < 1e-5

# Trap filling and a T**2 law for nu
traps, packet, programmed = 1e19, 1e13, 1e18
deeper = traps * np.exp(-kT * np.log(nu * t_ms) / E0)
a_use = kB * T_use / E0
square_factor = (T_use / T)**(-2 * a_use)
median = brentq(lambda t: survival_formula(t, a) - 0.5, 1e-14, 1e-9)
assert abs(np.mean(waits > median) - 0.5) < 5 * 0.5 / np.sqrt(samples)

print(f"tail energy E0: {E0*1e3:.0f} meV")
print(f"attempt frequency nu: {nu:.1e} 1/s")
print(f"temperature T: {T:.0f} K; kT: {kT*1e3:.3f} meV")
print(f"a = kT/E0: {a:.4f}")
for temp in slopes:
    print(f"log slope of psi at {temp:.2f} K, 1 ms: {slopes[temp]:.4f}")
print(f"temperature where a = 1: {E0/kB:.1f} K")
for t in (1e-9, 1e-6, 1e-3, 1.0):
    print(f"t = {t:.0e} s: psi = {psi_average(t):.4e} 1/s, "
          f"still trapped = {survival_formula(t, a):.4e}")
print(f"median wait: {median*1e12:.3f} ps")
print(f"power-law relative error at nu*t = 10: {error10:.3e}")
print(f"bound on that error: {bound10:.3e}")
print(f"peak release depth at 1 ms: {peak_depth:.4f} eV")
print(f"mean release depth at 1 ms: {mean_depth:.4f} eV")
print(f"spread of release depth: {spread*1e3:.2f} meV")
print(f"mean from waits below 1 ms: {partial[1e-3]:.3e} s")
print(f"mean from waits below 1 s: {partial[1.0]:.3e} s")
print(f"mean wait at a = 1.5: {hot_mean*1e12:.3f} ps")
print(f"greatest depth: {E_max:.1f} eV")
print(f"release time at greatest depth: {1/(nu*u_min):.3e} s")
for t in cut_ratio:
    print(f"psi with/without greatest depth, {t:.0e} s: {cut_ratio[t]:.4f}")
print(f"mean wait with greatest depth: {cut_mean:.3e} s")
print(f"Gaussian depth width: {sigma:.2f} eV")
print(f"Gaussian slope at 1 ns: {gauss_early:.3f}; at 1 ms: {gauss_late:.3f}")
print(f"fraction of traps shallower than kT: {1-np.exp(-a):.3f}")
print(f"tail factor if those are left out: {deep_factor:.3f}")
print(f"relative permittivity: {eps_r:.1f}; neutral radius: {radius:.1f} nm")
print(f"neutral lowering at 0.1 MV/cm: {radius*0.01*1e3:.1f} meV")
print(f"tail factor, neutral trap: {neutral_factor:.3f}")
for field in lowering:
    print(f"Coulomb lowering at {field*10:.1f} MV/cm: {lowering[field]:.3f} eV")
print(f"tail factor, Coulomb trap, 0.1 MV/cm: {coulomb_factor:.4f}")
print(f"tunnelling mass: {mass/const.m_e:.1f} electron masses")
for field in assisted:
    print(f"peak of assisted-tunnelling exponential at {field*10:.1f} MV/cm: "
          f"{np.exp(assisted[field]):.3f}")
print(f"tunnelling distance: {distance*1e9:.1f} nm")
print(f"tunnel/thermal rate at 1 ms peak depth: {tunnel_ratio:.2e}")
print(f"depth where tunnelling takes over: {cross:.3f} eV")
print(f"thermal release time at that depth: {cross_time:.2e} s")
print(f"trap density: {traps:.0e} 1/cm3; packet: {packet:.0e} 1/cm3")
print(f"occupancy after one capture, packet: {packet/traps:.1e}")
print(f"traps deeper than kT*ln(nu*t) at 1 ms: {deeper:.2e} 1/cm3")
print(f"programmed cell: {programmed:.0e} 1/cm3; "
      f"occupancy: {programmed/traps:.2f}")
print(f"tail factor at {T_use:.2f} K if nu goes as T^2: {square_factor:.3f}")
print(f"still trapped after 1 s at {T_use:.2f} K: "
      f"{survival_formula(1.0, a_use):.3e}")
print(f"a if nu and capture rise tenfold per 0.5 eV: {rise_alpha:.4f}")
print("no test failed")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 205, in <module>
    assert abs(np.mean(waits > median) - 0.5) < 5 * 0.5 / np.sqrt(samples)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program: the root finder for the median wait stops by default at an absolute accuracy of 2e-12, which in seconds is comparable with the median itself (a few picoseconds), so the returned median was wrong and the random sample exposed it. The root is now sought in the logarithm of time, where that accuracy is ample. The tested quantity, the test and its tolerance are unchanged, and no formula is altered. One printed label is also corrected, because its rounding would have shown 3600 s as 4e+03 s.

The change:

```diff
@@ -63,4 +63,8 @@
     p = survival_formula(t, a)
     assert abs(np.mean(waits > t) - p) < 5 * np.sqrt(p * (1 - p) / samples)
+
+# Median wait, sought in log10(t) because the root finder's accuracy is absolute
+median = 10**brentq(lambda y: survival_formula(10**y, a) - 0.5, -14.0, -9.0)
+assert abs(np.mean(waits > median) - 0.5) < 5 * 0.5 / np.sqrt(samples)
 
 # Long-time exponent at several temperatures, the last one with a > 1
@@ -202,6 +206,4 @@
 a_use = kB * T_use / E0
 square_factor = (T_use / T)**(-2 * a_use)
-median = brentq(lambda t: survival_formula(t, a) - 0.5, 1e-14, 1e-9)
-assert abs(np.mean(waits > median) - 0.5) < 5 * 0.5 / np.sqrt(samples)
 
 print(f"tail energy E0: {E0*1e3:.0f} meV")
@@ -227,5 +229,5 @@
 print(f"release time at greatest depth: {1/(nu*u_min):.3e} s")
 for t in cut_ratio:
-    print(f"psi with/without greatest depth, {t:.0e} s: {cut_ratio[t]:.4f}")
+    print(f"psi with/without greatest depth, {t:g} s: {cut_ratio[t]:.4f}")
 print(f"mean wait with greatest depth: {cut_mean:.3e} s")
 print(f"Gaussian depth width: {sigma:.2f} eV")
```

After the repair:

```
tail energy E0: 50 meV
attempt frequency nu: 1.0e+12 1/s
temperature T: 300 K; kT: 25.852 meV
a = kT/E0: 0.5170
log slope of psi at 250.00 K, 1 ms: -1.4309
log slope of psi at 300.00 K, 1 ms: -1.5170
log slope of psi at 358.15 K, 1 ms: -1.6173
log slope of psi at 870.34 K, 1 ms: -2.5000
temperature where a = 1: 580.2 K
t = 1e-09 s: psi = 1.2891e+07 1/s, still trapped = 2.4932e-02
t = 1e-06 s: psi = 3.6237e+02 1/s, still trapped = 7.0086e-04
t = 1e-03 s: psi = 1.0187e-02 1/s, still trapped = 1.9702e-05
t = 1e+00 s: psi = 2.8636e-07 1/s, still trapped = 5.5385e-07
median wait: 2.935 ps
power-law relative error at nu*t = 10: 1.767e-04
bound on that error: 1.852e-04
peak release depth at 1 ms: 0.5250 eV
mean release depth at 1 ms: 0.5344 eV
spread of release depth: 24.81 meV
mean from waits below 1 ms: 2.109e-08 s
mean from waits below 1 s: 5.929e-07 s
mean wait at a = 1.5: 3.000 ps
greatest depth: 1.0 eV
release time at greatest depth: 6.299e+04 s
psi with/without greatest depth, 0.001 s: 1.0000
psi with/without greatest depth, 3600 s: 0.9907
psi with/without greatest depth, 100000 s: 0.3711
mean wait with greatest depth: 1.390e-04 s
Gaussian depth width: 0.15 eV
Gaussian slope at 1 ns: -1.213; at 1 ms: -1.611
fraction of traps shallower than kT: 0.404
tail factor if those are left out: 1.677
relative permittivity: 4.0; neutral radius: 0.5 nm
neutral lowering at 0.1 MV/cm: 5.0 meV
tail factor, neutral trap: 0.905
Coulomb lowering at 0.1 MV/cm: 0.120 eV
Coulomb lowering at 1.0 MV/cm: 0.379 eV
tail factor, Coulomb trap, 0.1 MV/cm: 0.0907
tunnelling mass: 0.5 electron masses
peak of assisted-tunnelling exponential at 0.1 MV/cm: 1.037
peak of assisted-tunnelling exponential at 1.0 MV/cm: 39.457
tunnelling distance: 5.0 nm
tunnel/thermal rate at 1 ms peak depth: 2.63e-03
depth where tunnelling takes over: 0.877 eV
thermal release time at that depth: 5.42e+02 s
trap density: 1e+19 1/cm3; packet: 1e+13 1/cm3
occupancy after one capture, packet: 1.0e-06
traps deeper than kT*ln(nu*t) at 1 ms: 2.22e+14 1/cm3
programmed cell: 1e+18 1/cm3; occupancy: 0.10
tail factor at 358.15 K if nu goes as T^2: 0.804
still trapped after 1 s at 358.15 K: 3.507e-08
a if nu and capture rise tenfold per 0.5 eV: 0.4518
no test failed
```
